# Oxide field at the edge of hafnia's negative-capacitance window: test program

```python
"""Oxide field at the edge of the negative-capacitance (NC) window.

Result under test, in Hartree atomic units:
    F_edge = (4 pi P_r / sqrt(3) - eps_b E_c) / eps_ox
for a uniform ferroelectric with energy density f = a P^2/2 + b P^4/4, a < 0 < b,
on an oxide without interface charge.
P_r: remanent polarization; E_c: intrinsic coercive field;
eps_b: background permittivity not contained in P; eps_ox: oxide permittivity.
NC means negative curvature of the layer energy as a function of displacement D.
The program works in SI units; the formula is evaluated in atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar

e, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
bohr = const.physical_constants["Bohr radius"][0]
field_au = const.physical_constants["atomic unit of electric field"][0]
MVCM, UCCM2, NM = 1e8, 1e-2, 1e-9      # V/m, C/m^2, m

# Rough typical values for zirconium-doped hafnia on silicon dioxide
P_r, E_c = 20 * UCCM2, 1.0 * MVCM
eps_ox, t_ferro, t_oxide = 3.9, 10 * NM, 4 * NM
F_break = 10 * MVCM
barrier_eV, mass_ratio, temperature = 3.1, 0.42, 300.0
eps_b_high = 20.0

a = -1.5 * np.sqrt(3) * E_c / P_r
b = -a / P_r**2
P_edge = P_r / np.sqrt(3)


def landau(P):
    return a * P**2 / 2 + b * P**4 / 4


def edge_formula(P_rem, E_coer, eps_b):
    """Derived formula, evaluated in atomic units, returned in V/m."""
    P_au = P_rem / (e / bohr**2)
    F = (4 * np.pi * P_au / np.sqrt(3) - eps_b * E_coer / field_au) / eps_ox
    return F * field_au


def layer_energy(D, eps_b):
    """Energy density at fixed D, minimized over P."""
    res = minimize_scalar(
        lambda P: landau(P) + (D - P)**2 / (2 * eps0 * eps_b),
        bounds=(-2 * P_r, 2 * P_r), method="bounded",
        options={"xatol": 1e-11})
    return res.fun


def curvature(D, eps_b, h=0.002):
    return (layer_energy(D + h, eps_b) - 2 * layer_energy(D, eps_b)
            + layer_energy(D - h, eps_b)) / h**2


def stack_energy(D, V, t_ox, eps_b):
    return (t_ferro * layer_energy(D, eps_b)
            + t_ox * D**2 / (2 * eps0 * eps_ox) - V * D)


def poisson_fields(P, V, eps_b, sheet):
    """Finite-volume Poisson solution; returns ferroelectric and oxide field."""
    h = 0.2 * NM
    nf, no = round(t_ferro / h), round(t_oxide / h)
    n = nf + no
    eps = eps0 * np.r_[np.full(nf, eps_b), np.full(no, eps_ox)]
    pol = np.r_[np.full(nf, P), np.zeros(no)]
    A, rhs = np.zeros((n + 1, n + 1)), np.zeros(n + 1)
    A[0, 0] = A[n, n] = 1.0
    rhs[0] = V
    for j in range(1, n):
        A[j, j - 1] = -eps[j - 1] / eps0
        A[j, j] = (eps[j - 1] + eps[j]) / eps0
        A[j, j + 1] = -eps[j] / eps0
        charge = sheet if j == nf else 0.0
        rhs[j] = (charge - pol[j] + pol[j - 1]) * h / eps0
    phi = np.linalg.solve(A, rhs)
    field = -np.diff(phi) / h
    return field[nf // 2], field[nf + no // 2]


# Landau curve: remanence and coercive field from the energy itself
res = minimize_scalar(landau, bounds=(0.1 * P_r, 2 * P_r), method="bounded",
                      options={"xatol": 1e-10})
assert abs(res.x / P_r - 1) < 1e-5
P_grid = np.linspace(0, P_r, 4001)
E_grid = np.gradient(landau(P_grid), P_grid)
i_min = 1 + np.argmin(E_grid[1:-1])
assert abs(-E_grid[i_min] / E_c - 1) < 1e-5
assert abs(P_grid[i_min] / P_edge - 1) < 1e-3      # grid spacing

# Edge of the window from energy curvature, against the formula
edge_numeric = {}
for eps_b in (1.0, eps_b_high):
    assert eps0 * eps_b * abs(a) < 1
    D_num = brentq(lambda D: curvature(D, eps_b), 0.3 * P_r, 0.9 * P_r,
                   xtol=1e-9)
    edge_numeric[eps_b] = D_num / (eps0 * eps_ox)
    F = edge_formula(P_r, E_c, eps_b)
    assert abs(edge_numeric[eps_b] / F - 1) < 3e-4  # finite-difference step
F_lead = edge_formula(P_r, E_c, 0.0)
F_edge = edge_formula(P_r, E_c, 1.0)
F_high = edge_formula(P_r, E_c, eps_b_high)
D_edge = eps0 * eps_ox * F_edge

# NC exists at zero oxide field and still at the breakdown field
D_break = eps0 * eps_ox * F_break
assert curvature(0.0, 1.0) < 0 and curvature(D_break, 1.0) < 0
assert curvature(1.05 * D_edge, 1.0) > 0

# Voltage at the edge, and independence of oxide thickness
for eps_b in (1.0, eps_b_high):
    for t_ox in (1 * NM, t_oxide):
        F = edge_formula(P_r, E_c, eps_b)
        V = F * t_ox - E_c * t_ferro
        res = minimize_scalar(lambda D: stack_energy(D, V, t_ox, eps_b),
                              bounds=(-P_r, 2 * P_r), method="bounded",
                              options={"xatol": 1e-9})
        assert abs(res.x / (eps0 * eps_ox * F) - 1) < 1e-4
V_edge = F_edge * t_oxide - E_c * t_ferro

# Least oxide thickness that stabilizes the unpolarized state
D_grid = np.linspace(0, 1.2 * P_r, 241)
for eps_b in (1.0, eps_b_high):
    t_min = t_ferro * eps0 * eps_ox * abs(a) / (1 - eps0 * eps_b * abs(a))
    above = [stack_energy(D, 0.0, 1.03 * t_min, eps_b) for D in D_grid]
    below = [stack_energy(D, 0.0, 0.97 * t_min, eps_b) for D in D_grid]
    assert np.argmin(above) == 0 and np.argmin(below) > 0
    if eps_b == 1.0:
        t_stable = t_min

# Gauss's law with and without charge at the interface
E_f, E_o = poisson_fields(P_edge, V_edge, 1.0, 0.0)
assert abs(E_f / -E_c - 1) < 1e-6 and abs(E_o / F_edge - 1) < 1e-6
sheet = D_break - D_edge
V_sheet = F_break * t_oxide - E_c * t_ferro
E_f, E_o = poisson_fields(P_edge, V_sheet, 1.0, sheet)
assert abs(E_f / -E_c - 1) < 1e-6 and abs(E_o / F_break - 1) < 1e-6

# Other Landau polynomial: f = -P^2/2 + P^6/6 in units with P_r = 1
res = minimize_scalar(lambda p: -p + p**5, bounds=(0, 1), method="bounded",
                      options={"xatol": 1e-10})
fraction_sixth = res.x
assert abs(fraction_sixth - 5**-0.25) < 1e-6
F_sixth = fraction_sixth * P_r / (eps0 * eps_ox)

# Random grain axes: mean normal component over a hemisphere
mean_cos = quad(lambda th: np.cos(th) * np.sin(th), 0, np.pi / 2)[0]
F_grain = edge_formula(P_r / mean_cos, E_c, 1.0)

# Tunnelling through the triangular oxide barrier
m_ox, barrier = mass_ratio * m0, barrier_eV * e


def wkb_exponent(F, height=barrier):
    return 4 * np.sqrt(2 * m_ox) * height**1.5 / (3 * hbar * e * F)


def decay_energy(F):
    return hbar * e * F / (2 * np.sqrt(2 * m_ox * barrier))


def current_sum(F, T):
    """Current density summed over electrode electrons at depth w below E_F."""
    w = np.linspace(-barrier if T > 0 else 0.0, 12 * decay_energy(F), 40001)
    if T > 0:
        kT = const.k * T
        supply = kT * np.logaddexp(0, w / kT)
    else:
        supply = w
    height = np.maximum(barrier + w, 0)
    integral = trapezoid(supply * np.exp(-wkb_exponent(F, height)), w)
    return e * m0 / (2 * np.pi**2 * hbar**3) * integral


def fowler_nordheim(F):
    pre = e**3 * m0 * F**2 / (16 * np.pi**2 * hbar * m_ox * barrier)
    return pre * np.exp(-wkb_exponent(F))


for F in (F_break, F_edge):
    assert F * t_oxide > barrier_eV               # barrier is triangular
    length = barrier / (e * F)
    action = quad(lambda s: 2 * length / hbar
                  * np.sqrt(2 * m_ox * barrier * (1 - s)), 0, 1)[0]
    assert abs(action / wkb_exponent(F) - 1) < 1e-6
ratios = [current_sum(F, 0) / fowler_nordheim(F)
          for F in (3 * MVCM, F_break, F_edge)]
assert abs(ratios[0] - 1) < 0.02                 # low-field limit
assert 1 > ratios[0] > ratios[1] > ratios[2] > 0.8
J_edge, J_break = current_sum(F_edge, 0), current_sum(F_break, 0)
heat_factor = current_sum(F_edge, temperature) / J_edge
assert 1 < heat_factor < 1.1
leak_time = D_edge / J_edge

print("INPUTS (rough typical values)")
print(f"remanent polarization        {P_r/UCCM2:.1f} uC/cm2")
print(f"coercive field               {E_c/MVCM:.2f} MV/cm")
print(f"oxide permittivity           {eps_ox:.1f}")
print(f"ferroelectric thickness      {t_ferro/NM:.1f} nm")
print(f"oxide thickness              {t_oxide/NM:.1f} nm")
print(f"oxide breakdown field        {F_break/MVCM:.1f} MV/cm")
print(f"tunnel barrier               {barrier_eV:.2f} eV")
print(f"oxide mass / electron mass   {mass_ratio:.2f}")
print(f"temperature                  {temperature:.0f} K")
print("WINDOW EDGE")
print(f"edge fraction P_edge/P_r     {P_edge/P_r:.4f}")
print(f"edge polarization            {P_edge/UCCM2:.2f} uC/cm2")
print(f"edge displacement, eps_b=1   {D_edge/UCCM2:.2f} uC/cm2")
print(f"oxide field, leading term    {F_lead/MVCM:.2f} MV/cm")
print(f"oxide field, eps_b=1         {F_edge/MVCM:.2f} MV/cm")
print(f"  the same                   {F_edge*1e-10:.3f} V/angstrom")
print(f"  from energy curvature      {edge_numeric[1.0]/MVCM:.2f} MV/cm")
print(f"oxide field, eps_b={eps_b_high:.0f}        {F_high/MVCM:.2f} MV/cm")
print(f"  from energy curvature      {edge_numeric[eps_b_high]/MVCM:.2f} MV/cm")
print(f"oxide field at D = P_r       {P_r/(eps0*eps_ox)/MVCM:.2f} MV/cm")
print("STACK")
print(f"eps0*|a| (dimensionless)     {eps0*abs(a):.4f}")
print(f"least stabilizing oxide      {t_stable/NM:.3f} nm")
print(f"oxide voltage at edge        {F_edge*t_oxide:.2f} V")
print(f"ferroelectric voltage        {-E_c*t_ferro:.2f} V")
print(f"total voltage at edge        {V_edge:.2f} V")
print("LIMITS AND NEGLECTED EFFECTS")
print(f"edge field / breakdown       {F_edge/F_break:.2f}")
print(f"displacement at breakdown    {D_break/UCCM2:.2f} uC/cm2")
print(f"share of window reached      {100*D_break/D_edge:.1f} %")
print(f"sheet charge needed          {sheet/UCCM2:.2f} uC/cm2")
print(f"  electrons per area         {-sheet/e*1e-4:.2e} /cm2")
print(f"total voltage with sheet     {V_sheet:.2f} V")
print(f"P^6 law: edge fraction       {fraction_sixth:.4f}")
print(f"P^6 law: leading field       {F_sixth/MVCM:.2f} MV/cm")
print(f"random axes: mean cosine     {mean_cos:.3f}")
print(f"upright grain: edge field    {F_grain/MVCM:.2f} MV/cm")
print(f"WKB exponent at edge         {wkb_exponent(F_edge):.2f}")
print(f"WKB exponent at breakdown    {wkb_exponent(F_break):.2f}")
print(f"tunnel current at edge       {J_edge*1e-4:.2e} A/cm2")
print(f"tunnel current at breakdown  {J_break*1e-4:.2e} A/cm2")
print(f"sum / Fowler-Nordheim, edge  {ratios[2]:.3f}")
print(f"sum / F-N, breakdown         {ratios[1]:.3f}")
print(f"time to pass edge charge     {leak_time*1e12:.1f} ps")
print(f"current factor, 300 K / 0 K  {heat_factor:.3f}")
print("tests ok")
```

It prints:

```
INPUTS (rough typical values)
remanent polarization        20.0 uC/cm2
coercive field               1.00 MV/cm
oxide permittivity           3.9
ferroelectric thickness      10.0 nm
oxide thickness              4.0 nm
oxide breakdown field        10.0 MV/cm
tunnel barrier               3.10 eV
oxide mass / electron mass   0.42
temperature                  300 K
WINDOW EDGE
edge fraction P_edge/P_r     0.5774
edge polarization            11.55 uC/cm2
edge displacement, eps_b=1   11.46 uC/cm2
oxide field, leading term    33.44 MV/cm
oxide field, eps_b=1         33.18 MV/cm
  the same                   0.332 V/angstrom
  from energy curvature      33.18 MV/cm
oxide field, eps_b=20        28.31 MV/cm
  from energy curvature      28.31 MV/cm
oxide field at D = P_r       57.92 MV/cm
STACK
eps0*|a| (dimensionless)     0.0115
least stabilizing oxide      0.454 nm
oxide voltage at edge        13.27 V
ferroelectric voltage        -1.00 V
total voltage at edge        12.27 V
LIMITS AND NEGLECTED EFFECTS
edge field / breakdown       3.32
displacement at breakdown    3.45 uC/cm2
share of window reached      30.1 %
sheet charge needed          -8.01 uC/cm2
  electrons per area         5.00e+13 /cm2
total voltage with sheet     3.00 V
P^6 law: edge fraction       0.6687
P^6 law: leading field       38.73 MV/cm
random axes: mean cosine     0.500
upright grain: edge field    66.62 MV/cm
WKB exponent at edge         7.28
WKB exponent at breakdown    24.16
tunnel current at edge       7.99e+05 A/cm2
tunnel current at breakdown  3.65e-03 A/cm2
sum / Fowler-Nordheim, edge  0.891
sum / F-N, breakdown         0.962
time to pass edge charge     14.3 ps
current factor, 300 K / 0 K  1.015
tests ok
```
